# How far copper atoms diffuse through the lattice in one hour: a numerical check

```python
# Result under test: the lattice diffusion length of copper, L = sqrt(D t)
# with D = D0 exp(-Q / kT), is roughly 2 nm after one hour at 673 K
# for the D0 and Q set below. Published pairs give roughly 3 to 6 nm.
# D0: prefactor, Q: activation energy, T: temperature, t: time.
# Lengths are in nm and diffusivities in nm^2/s inside the program.
# Material data other than D0 and Q are rough values. Tracer data for
# pure copper give faster grain-boundary diffusion than assumed here.
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal
from scipy.spatial import cKDTree
from scipy.special import erfc

k_eV = constants.k / constants.e
NM2 = 1e18                        # nm^2 in one m^2
D0, Q = 2e-5 * NM2, 2.19
T, t = 673.0, 3600.0
a_lat = 0.36                      # lattice parameter, nm
grain = 100.0                     # grain size, nm
rho_m2 = 1e14                     # dislocation density, 1/m^2
width = 0.5                       # grain-boundary width, nm
D0_b, Q_b = 1e-5 * NM2, 1.08      # grain-boundary diffusion
T_use, years = 378.0, 10.0
rng = np.random.default_rng(7)


def diffusivity(prefactor, energy, temperature):
    return prefactor * np.exp(-energy / (k_eV * temperature))


def length(energy=Q, temperature=T):
    return np.sqrt(diffusivity(D0, energy, temperature) * t)


D = diffusivity(D0, Q, T)
L = length()
rms_axis = np.sqrt(2 * D * t)
rms_total = np.sqrt(6 * D * t)
assert round(L) == 2 and round(rms_axis) == 2

# Fick's equation on a grid, narrow source: variance of the profile
h = 0.05
x = np.arange(-400, 401) * h
diag = np.full(x.size, 2 * D / h**2)
diag[0] = diag[-1] = D / h**2
lam, vec = eigh_tridiagonal(diag, np.full(x.size - 1, -D / h**2))
profile = vec @ (np.exp(-lam * t) * vec[400])
assert abs(profile.sum() - 1) < 1e-8
assert abs(np.sqrt(profile @ x**2) / rms_axis - 1) < 1e-4

# Fick's equation on a grid, surface held at concentration 1
xs = np.arange(1, 501) * h
diag = np.full(xs.size, 2 * D / h**2)
diag[-1] = D / h**2
lam, vec = eigh_tridiagonal(diag, np.full(xs.size - 1, -D / h**2))
conc = 1 - vec @ (np.exp(-lam * t) * vec.sum(axis=0))
conc_at_L = np.interp(L, xs, conc)
assert np.max(np.abs(conc - erfc(xs / (2 * L)))) < 1e-3

# fcc jumps: flux between neighbouring planes, then a random walk
jumps = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                  if np.abs(v).sum() == 2]) * a_lat / 2
d_jump = np.linalg.norm(jumps[0])
rate = 6 * D / d_jump**2
forward = np.count_nonzero(jumps[:, 0] > 0)
slope = 0.01                      # concentration drop per nm
areal_difference = slope * (a_lat / 2) * (a_lat / 2)
flux = forward * rate / len(jumps) * areal_difference
assert len(jumps) == 12 and abs(flux / slope / D - 1) < 1e-10
n_jumps = rate * t
picks = rng.integers(12, size=(20000, round(n_jumps)))
walk_x = jumps[:, 0][picks].sum(axis=1)
walk_rms = np.sqrt(np.mean(walk_x**2))
assert abs(walk_rms / rms_axis - 1) < 0.025   # sampling error 0.5 %

# Sensitivity to temperature and activation energy
slope_T = Q / (2 * k_eV * T**2)
numeric = (np.log(length(temperature=T + 0.1))
           - np.log(length(temperature=T - 0.1))) / 0.2
assert abs(numeric / slope_T - 1) < 1e-5
dQ = 0.05
factor_Q = np.exp(-dQ / (2 * k_eV * T))
assert abs(length(energy=Q + dQ) / L / factor_Q - 1) < 1e-10

# Fraction of atoms within L of a grain boundary (cubic grains)
near_gb = 1 - (1 - 2 * L / grain)**3
pts = rng.random((400000, 3)) * grain
wall = np.minimum(pts, grain - pts).min(axis=1)
assert abs(np.mean(wall < L) / near_gb - 1) < 0.03

# Fraction within L of a dislocation (random parallel lines, 1 um box)
near_disl = rho_m2 / NM2 * np.pi * L**2
box = 1000.0
lines = rng.random((round(rho_m2 / NM2 * box**2), 2)) * box
tree = cKDTree(lines, boxsize=box)
dist, _ = tree.query(rng.random((1000000, 2)) * box)
assert abs(np.mean(dist < L) / near_disl - 1) < 0.15  # sampling, overlap

# Grain-boundary diffusion, with sideways leakage into the grains
D_b = diffusivity(D0_b, Q_b, T)
L_b = np.sqrt(D_b * t)
share = width / np.sqrt(np.pi * D * t)


def boundary_time_share(cell):
    """Mean share of time in a well-mixed boundary beside a grain."""
    n = round(20.0 / cell)
    w = np.full(n + 1, cell)
    w[0] = width / 2              # half of the boundary, by symmetry
    g = np.full(n, D / cell)
    g[0] = D / (cell / 2)
    main = np.zeros(n + 1)
    main[:-1] += g
    main[1:] += g
    ev, u = eigh_tridiagonal(main / w, -g / np.sqrt(w[:-1] * w[1:]))
    z = np.maximum(ev * t, 1e-12)
    return np.sum(u[0]**2 * -np.expm1(-z) / z)


share_coarse = boundary_time_share(0.04)
share_num = boundary_time_share(0.02)
mesh_shift = abs(share_num / share_coarse - 1)
assert mesh_shift < 0.01
assert abs(share / share_num - 1) < 0.2       # late-time estimate
L_b_leak = L_b * np.sqrt(share)
L_b_num = L_b * np.sqrt(share_num)

# Temperature of use
t_use = years * constants.year
D_use = diffusivity(D0, Q, T_use)
L_use = np.sqrt(D_use * t_use)
jumps_use = 6 * D_use * t_use / d_jump**2
L_b_use = np.sqrt(diffusivity(D0_b, Q_b, T_use) * t_use)
assert jumps_use < 1 and L_b_use > 1e3 * L_use

print(f"prefactor D0 = {D0 / NM2:.1e} m^2/s")
print(f"activation energy Q = {Q:.2f} eV")
print(f"temperature T = {T:.0f} K, time t = {t:.0f} s")
print(f"Boltzmann constant = {k_eV:.4e} eV/K")
print(f"kT = {k_eV * T:.5f} eV")
print(f"Q/kT = {Q / (k_eV * T):.2f}")
print(f"exp(-Q/kT) = {np.exp(-Q / (k_eV * T)):.2e}")
print(f"D = {D / NM2:.2e} m^2/s")
print(f"D t = {D * t / NM2:.2e} m^2")
print(f"L = sqrt(D t) = {L:.2f} nm = {L * 1e-9:.2e} m")
print(f"rms along one axis sqrt(2 D t) = {rms_axis:.2f} nm")
print(f"rms in three dimensions sqrt(6 D t) = {rms_total:.2f} nm")
print(f"c/c0 at depth L, grid solution = {conc_at_L:.3f}")
print(f"c/c0 at depth L, erfc(1/2) = {erfc(0.5):.3f}")
print(f"lattice parameter = {a_lat:.2f} nm")
print(f"jump distance = {d_jump:.3f} nm")
print(f"equivalent uncorrelated jumps in t = {n_jumps:.0f}")
print(f"random-walk rms along one axis = {walk_rms:.2f} nm")
print(f"relative change of L per kelvin = {100 * slope_T:.2f} %")
print(f"L at T - 10 K = {length(temperature=T - 10):.2f} nm")
print(f"L at T + 10 K = {length(temperature=T + 10):.2f} nm")
print(f"L at Q + {dQ:.2f} eV = {length(energy=Q + dQ):.2f} nm")
print(f"L at Q - {dQ:.2f} eV = {length(energy=Q - dQ):.2f} nm")
print(f"grain size = {grain:.0f} nm")
print(f"time for L = grain size: {grain**2 / D / 86400:.0f} days")
print(f"atoms within L of a boundary = {100 * near_gb:.1f} %")
print(f"dislocation density = {rho_m2:.0e} 1/m^2")
print(f"atoms within L of a dislocation = {100 * near_disl:.2f} %")
print(f"boundary width = {width:.1f} nm")
print(f"boundary prefactor = {D0_b / NM2:.0e} m^2/s")
print(f"boundary activation energy = {Q_b:.2f} eV")
print(f"boundary diffusivity = {D_b / NM2:.1e} m^2/s")
print(f"boundary/lattice diffusivity ratio = {D_b / D:.1e}")
print(f"boundary length, no leakage = {L_b / 1000:.1f} um")
print(f"time share in boundary, estimate = {share:.3f}")
print(f"time share in boundary, numerical = {share_num:.3f}")
print(f"shift on halving the mesh = {100 * mesh_shift:.3f} %")
print(f"boundary length, leakage estimate = {L_b_leak / 1000:.1f} um")
print(f"boundary length, numerical share = {L_b_num / 1000:.1f} um")
print(f"temperature of use = {T_use:.0f} K for {years:.0f} years")
print(f"lattice sqrt(D t) in use = {L_use:.1e} nm")
print(f"equivalent jumps per atom in use = {jumps_use:.1e}")
print(f"boundary length in use, no leakage = {L_b_use / 1000:.1f} um")
print("OK")
```

Output:

```
prefactor D0 = 2.0e-05 m^2/s
activation energy Q = 2.19 eV
temperature T = 673 K, time t = 3600 s
Boltzmann constant = 8.6173e-05 eV/K
kT = 0.05799 eV
Q/kT = 37.76
exp(-Q/kT) = 3.98e-17
D = 7.96e-22 m^2/s
D t = 2.87e-18 m^2
L = sqrt(D t) = 1.69 nm = 1.69e-09 m
rms along one axis sqrt(2 D t) = 2.39 nm
rms in three dimensions sqrt(6 D t) = 4.15 nm
c/c0 at depth L, grid solution = 0.480
c/c0 at depth L, erfc(1/2) = 0.480
lattice parameter = 0.36 nm
jump distance = 0.255 nm
equivalent uncorrelated jumps in t = 265
random-walk rms along one axis = 2.40 nm
relative change of L per kelvin = 2.81 %
L at T - 10 K = 1.27 nm
L at T + 10 K = 2.23 nm
L at Q + 0.05 eV = 1.10 nm
L at Q - 0.05 eV = 2.61 nm
grain size = 100 nm
time for L = grain size: 145 days
atoms within L of a boundary = 9.8 %
dislocation density = 1e+14 1/m^2
atoms within L of a dislocation = 0.09 %
boundary width = 0.5 nm
boundary prefactor = 1e-05 m^2/s
boundary activation energy = 1.08 eV
boundary diffusivity = 8.2e-14 m^2/s
boundary/lattice diffusivity ratio = 1.0e+08
boundary length, no leakage = 17.2 um
time share in boundary, estimate = 0.167
time share in boundary, numerical = 0.147
shift on halving the mesh = 0.003 %
boundary length, leakage estimate = 7.0 um
boundary length, numerical share = 6.6 um
temperature of use = 378 K for 10 years
lattice sqrt(D t) in use = 2.0e-04 nm
equivalent jumps per atom in use = 3.7e-06
boundary length in use, no leakage = 3.5 um
OK
```
